**Two-frequency capacitance of a leaky capacitor: numerical tests**

The program tests C = [f1² C1'(1+D1'²) − f2² C2'(1+D2'²)]/(f1² − f2²), where C' and D' are the parallel capacitance and dissipation that a meter reports at frequencies f1 and f2. The circuit is a capacitance C in parallel with a tunnelling conductance G, both in series with a resistance Rs. Meter readings are generated by integrating the circuit equation in time, and the program asserts that the inversion returns C, G and Rs from them and from 1000 random circuits. It also asserts the closed forms for C' and D', the position and depth of the dissipation minimum, the instrument-error law against random sampling, and the first-order shift caused by series inductance. For the thin-oxide example, the raw parallel readings are 9.1% and 12.7% low, while the formula recovers 17.27 pF. An instrument error of 0.1% and 1 mrad becomes 0.12% of C for the pair 1 and 5 MHz, but 54% for 0.1 and 0.2 MHz. Lead inductance, stray capacitance, interface traps and current spreading, added one at a time at the stated values, each shift C by less than 0.6%.

## Check in Python

```python
"""
Two-frequency capacitance of a leaky capacitor.
Circuit: (C parallel to G) in series with Rs. A meter reports the parallel
capacitance Cm and dissipation D = Re(Y)/Im(Y) of the terminal admittance Y.
Result under test, for frequencies f1 and f2:
  C = [f1^2 Cm1 (1+D1^2) - f2^2 Cm2 (1+D2^2)] / (f1^2 - f2^2)
C: true capacitance (F), G: tunnelling conductance (S), Rs: resistance (ohm),
S = Cm (1+D^2): equivalent series capacitance (F), w = 2 pi f (rad/s).
"""
import numpy as np
from scipy.constants import e, epsilon_0, pi
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import ellipe, ellipk


def impedance(f, C, G, Rs):
    return Rs + 1 / (G + 2j * pi * f * C)


def meter(f, Z):
    Y = 1 / Z
    return Y.imag / (2 * pi * f), Y.real / Y.imag


def two_frequency_C(f1, Cm1, D1, f2, Cm2, D2):
    return (f1**2 * Cm1 * (1 + D1**2)
            - f2**2 * Cm2 * (1 + D2**2)) / (f1**2 - f2**2)


def recover(f1, Cm1, D1, f2, Cm2, D2):
    """Return C, G and the two separate estimates of Rs."""
    C = two_frequency_C(f1, Cm1, D1, f2, Cm2, D2)
    w1, w2 = 2 * pi * f1, 2 * pi * f2
    S1, S2 = Cm1 * (1 + D1**2), Cm2 * (1 + D2**2)
    intercept = w1**2 * w2**2 * (S2 - S1) / (w1**2 - w2**2)
    G = np.sqrt(intercept * C)
    Rs1 = D1 / (w1 * S1) - G / (w1**2 * S1 * C)
    Rs2 = D2 / (w2 * S2) - G / (w2**2 * S2 * C)
    return C, G, Rs1, Rs2


def time_domain_meter(f, C, G, Rs):
    """Apply sin(wt), integrate the circuit equation, project the current."""
    T = 1 / f

    def slope(u, v):
        return T * ((np.sin(2 * pi * u) - v) / Rs - G * v) / C

    u = 1 + np.arange(256) / 256
    sol = solve_ivp(slope, (0, 2), [0.0], method="DOP853", t_eval=u,
                    rtol=1e-10, atol=1e-13, max_step=1 / 400)
    current = (np.sin(2 * pi * u) - sol.y[0]) / Rs
    in_phase = 2 * np.mean(current * np.sin(2 * pi * u))
    quadrature = 2 * np.mean(current * np.cos(2 * pi * u))
    return quadrature / (2 * pi * f), in_phase / quadrature


# ---- example: thin-oxide MOS capacitor, order-of-magnitude parameters ----
t_ox_nm, t_layers_nm = 1.5, 0.5
eps_r = 3.9
area_um2 = 1000.0
J, log_slope = 3.0, 4.0              # A/cm2 and 1/V
Rs = 400.0
V_ox = 1.0                           # V across the oxide
f1, f2 = 1e6, 5e6
area_cm2 = area_um2 * 1e-8
area_m2 = area_um2 * 1e-12
CET_nm = t_ox_nm + t_layers_nm
C = eps_r * epsilon_0 * area_m2 / (CET_nm * 1e-9)
G = J * log_slope * area_cm2
w1, w2 = 2 * pi * f1, 2 * pi * f2

# ---- readings from the time-domain circuit, then inversion ----
Cm1, D1 = time_domain_meter(f1, C, G, Rs)
Cm2, D2 = time_domain_meter(f2, C, G, Rs)
C_rec, G_rec, Rs_1, Rs_2 = recover(f1, Cm1, D1, f2, Cm2, D2)
assert abs(C_rec / C - 1) < 1e-6
assert abs(G_rec / G - 1) < 1e-5
assert abs(Rs_1 / Rs - 1) < 1e-4 and abs(Rs_2 / Rs - 1) < 1e-4
for w, Cm, D in ((w1, Cm1, D1), (w2, Cm2, D2)):
    Cm_formula = C / ((1 + Rs * G)**2 + (w * C * Rs)**2)
    D_formula = G * (1 + Rs * G) / (w * C) + w * C * Rs
    assert abs(Cm / Cm_formula - 1) < 1e-6
    assert abs(D / D_formula - 1) < 1e-6
S1, S2 = Cm1 * (1 + D1**2), Cm2 * (1 + D2**2)

# ---- inversion on random circuits ----
rng = np.random.default_rng(7)
for _ in range(1000):
    c = 10**rng.uniform(-12, -9)
    fa = 10**rng.uniform(3, 7)
    fb = fa * rng.uniform(1.5, 10)
    g = 2 * pi * fa * c * 10**rng.uniform(-2, 1)
    r = 10**rng.uniform(-2, 1) / (2 * pi * fb * c)
    got = recover(fa, *meter(fa, impedance(fa, c, g, r)),
                  fb, *meter(fb, impedance(fb, c, g, r)))
    assert np.allclose(np.array(got) / np.array([c, g, r, r]), 1,
                       rtol=1e-7, atol=0)

# ---- minimum of the dissipation, located numerically ----
search = minimize_scalar(
    lambda x: meter(10**x, impedance(10**x, C, G, Rs))[1],
    bounds=(4, 9), method="bounded", options={"xatol": 1e-9})
f_min = np.sqrt(G * (1 + Rs * G) / Rs) / C / (2 * pi)
D_min = 2 * np.sqrt(Rs * G * (1 + Rs * G))
assert abs(10**search.x / f_min - 1) < 1e-5
assert abs(search.fun / D_min - 1) < 1e-8

# ---- instrument error: linear law against random sampling ----
eps = 1e-3                           # relative magnitude; phase in rad
pairs = ((1e6, 5e6), (4e6, 5e6), (1e5, 2e5))
sigmas = []
for fa, fb in pairs:
    variance, readings = 0.0, []
    for f in (fa, fb):
        Z = impedance(f, C, G, Rs)
        Cm, D = meter(f, Z)
        variance += (f**2 * Cm * (1 + D**2))**2 * (1 + D**2)
        noise = rng.normal(0, eps, (2, 200000))
        readings += [f, *meter(f, Z * (1 + noise[0])
                               * np.exp(1j * noise[1]))]
    sigma = eps * np.sqrt(variance) / abs(fa**2 - fb**2)
    sampled = np.std(two_frequency_C(*readings))
    # sampling scatter of the standard deviation is about 0.2 percent
    assert abs(sampled / sigma - 1) < 0.02
    sigmas.append(sigma)


# ---- neglected effects: disturbed impedance put through the inversion ----
def disturbed(Z_of_f):
    c, g, ra, rb = recover(f1, *meter(f1, Z_of_f(f1)),
                           f2, *meter(f2, Z_of_f(f2)))
    return 100 * (c / C - 1), ra, rb


L_lead = 0.3e-6


def with_inductance(f, L=L_lead):
    return impedance(f, C, G, Rs) + 2j * pi * f * L


L_small = L_lead / 100               # small enough for the first-order law
shift = disturbed(lambda f: with_inductance(f, L_small))[0] / 100 * C
shift_law = L_small * (2 * G**2 + C**2 * (w1**2 + w2**2))
assert abs(shift / shift_law - 1) < 1e-3
shift_full_pct = 100 * L_lead * (2 * G**2 + C**2 * (w1**2 + w2**2)) / C

C_stray = 0.1e-12


def with_stray(f):
    return 1 / (1 / impedance(f, C, G, Rs) + 2j * pi * f * C_stray)


D_it = 1e11                          # traps per cm2 per eV
C_trap = e * D_it * area_cm2
C_ox = eps_r * epsilon_0 * area_m2 / (t_ox_nm * 1e-9)
C_layers = eps_r * epsilon_0 * area_m2 / (t_layers_nm * 1e-9)
tau = 1 / np.sqrt(w1 * w2)


def with_traps(f):
    jw = 2j * pi * f
    surface = C_layers + C_trap / (1 + jw * tau)
    return Rs + 1 / (G + jw / (1 / C_ox + 1 / surface))


# Circular gate on a resistive half-space, rings of constant current density.
# Potentials are in units of resistivity times radius.
N = 200
edges = np.linspace(0, 1, N + 1)
mid = (edges[1:] + edges[:-1]) / 2
ring_area = pi * (edges[1:]**2 - edges[:-1]**2)


def disc_potential(r, b):
    """Surface potential at r of a disc of radius b with unit current density."""
    if b == 0:
        return 0.0
    if r < b:
        return 2 / pi * b * ellipe((r / b)**2)
    m = (b / r)**2
    return 2 / pi * r * (ellipe(m) - (1 - m) * ellipk(m))


discs = np.array([[disc_potential(r, b) for b in edges] for r in mid])
rings = discs[:, 1:] - discs[:, :-1]
R_uniform = ring_area @ rings.sum(axis=1) / pi**2
R_equipotential = 1 / (ring_area @ np.linalg.solve(rings, np.ones(N)))
assert abs(R_uniform / (8 / (3 * pi**2)) - 1) < 1e-4
# the current density diverges at the rim, so the rings converge slowly here
assert abs(R_equipotential / 0.25 - 1) < 5e-3
rho_over_a = Rs / R_uniform


def with_spreading(f):
    Y = G + 2j * pi * f * C
    density = np.linalg.solve(pi / Y * np.eye(N) + rho_over_a * rings,
                              np.ones(N))
    return 1 / (ring_area @ density)


effects = (("inductance", with_inductance), ("stray C", with_stray),
           ("traps", with_traps), ("spreading", with_spreading))
results = [(name, *disturbed(func)) for name, func in effects]

amplitude = 0.025                    # V peak, pure sine across C at fixed bias
phase = 2 * pi * np.arange(256) / 256
x = log_slope * amplitude
G_change = 2 * np.mean(np.exp(x * np.sin(phase)) * np.sin(phase)) / x - 1
radius_cm = np.sqrt(area_cm2 / pi)


def thickness_nm(cap):
    return eps_r * epsilon_0 * area_m2 / cap * 1e9


# ---- printed numbers ----
print(f"oxide thickness: {t_ox_nm:.2f} nm")
print(f"charge layers, oxide-equivalent: {t_layers_nm:.2f} nm")
print(f"relative permittivity: {eps_r:.1f}")
print(f"gate area: {area_um2:.0f} um2")
print(f"tunnel current density: {J:.1f} A/cm2")
print(f"slope dlnJ/dV: {log_slope:.1f} 1/V")
print(f"true C: {C*1e12:.4f} pF")
print(f"true G: {G*1e6:.2f} uS")
print(f"true Rs: {Rs:.1f} ohm")
print(f"Rs*G: {Rs*G:.4f}")
for k, f, Cm, D, S in ((1, f1, Cm1, D1, S1), (2, f2, Cm2, D2, S2)):
    print(f"f{k}: {f/1e6:.1f} MHz")
    print(f"  measured C{k}': {Cm*1e12:.4f} pF, error {100*(Cm/C-1):.2f} %")
    print(f"  measured D{k}': {D:.5f}")
    print(f"  series S{k}: {S*1e12:.4f} pF, error {100*(S/C-1):.2f} %")
    print(f"  f{k}^2 S{k}: {f**2*S*1e0:.5f} F Hz^2")
print(f"recovered C: {C_rec*1e12:.4f} pF")
print(f"recovered G: {G_rec*1e6:.2f} uS")
print(f"recovered Rs at f1, f2: {Rs_1:.2f}, {Rs_2:.2f} ohm")
print(f"thickness from recovered C: {thickness_nm(C_rec):.3f} nm")
print(f"thickness from C1', C2': {thickness_nm(Cm1):.3f}, "
      f"{thickness_nm(Cm2):.3f} nm")
print(f"dissipation minimum: {D_min:.4f} at {f_min/1e6:.3f} MHz")
print(f"instrument error: {eps*100:.2f} % and {eps*1e3:.1f} mrad")
for (fa, fb), sigma in zip(pairs, sigmas):
    print(f"  sigma_C/C at {fa/1e6:.1f}, {fb/1e6:.1f} MHz: "
          f"{100*sigma/C:.3f} %")
print(f"lead inductance: {L_lead*1e6:.2f} uH")
print(f"stray capacitance: {C_stray*1e12:.2f} pF")
print(f"trap density: {D_it:.1e} 1/(cm2 eV), time {tau*1e9:.1f} ns")
print(f"substrate resistivity implied: {rho_over_a*radius_cm:.2f} ohm cm")
for name, error, ra, rb in results:
    print(f"  {name}: C error {error:+.3f} %, Rs {ra:.2f}, {rb:.2f} ohm")
print(f"inductance, first-order law: {shift_full_pct:+.3f} %")
print(f"G change at {amplitude*1e3:.0f} mV peak, pure sine across C: {100*G_change:.3f} %")
print(f"dc drop in Rs: {J*area_cm2*Rs*1e3:.1f} mV")
print(f"oxide field at {V_ox:.1f} V: {V_ox/(t_ox_nm*1e-7)/1e6:.2f} MV/cm")
print(f"oxide-only capacitance: {C_ox*1e12:.3f} pF")
print(f"C below oxide-only value by: {100*(1-C/C_ox):.1f} %")
print("all tests passed")
```

Running it gives:

```
oxide thickness: 1.50 nm
charge layers, oxide-equivalent: 0.50 nm
relative permittivity: 3.9
gate area: 1000 um2
tunnel current density: 3.0 A/cm2
slope dlnJ/dV: 4.0 1/V
true C: 17.2657 pF
true G: 120.00 uS
true Rs: 400.0 ohm
Rs*G: 0.0480
f1: 1.0 MHz
  measured C1': 15.6934 pF, error -9.11 %
  measured D1': 1.20265
  series S1: 38.3918 pF, error 122.36 %
  f1^2 S1: 38.39177 F Hz^2
f2: 5.0 MHz
  measured C2': 15.0742 pF, error -12.69 %
  measured D2': 0.44882
  series S2: 18.1107 pF, error 4.89 %
  f2^2 S2: 452.76776 F Hz^2
recovered C: 17.2657 pF
recovered G: 120.00 uS
recovered Rs at f1, f2: 400.00, 400.00 ohm
thickness from recovered C: 2.000 nm
thickness from C1', C2': 2.200, 2.291 nm
dissipation minimum: 0.4486 at 5.169 MHz
instrument error: 0.10 % and 1.0 mrad
  sigma_C/C at 1.0, 5.0 MHz: 0.121 %
  sigma_C/C at 4.0, 5.0 MHz: 0.383 %
  sigma_C/C at 0.1, 0.2 MHz: 53.911 %
lead inductance: 0.30 uH
stray capacitance: 0.10 pF
trap density: 1.0e+11 1/(cm2 eV), time 71.2 ns
substrate resistivity implied: 2.64 ohm cm
  inductance: C error +0.585 %, Rs 424.47, 403.97 ohm
  stray C: C error +0.493 %, Rs 394.12, 395.20 ohm
  traps: C error +0.018 %, Rs 398.74, 400.35 ohm
  spreading: C error -0.070 %, Rs 396.78, 399.20 ohm
inductance, first-order law: +0.582 %
G change at 25 mV peak, pure sine across C: 0.125 %
dc drop in Rs: 12.0 mV
oxide field at 1.0 V: 6.67 MV/cm
oxide-only capacitance: 23.021 pF
C below oxide-only value by: 25.0 %
all tests passed
```
